# Antiphase diffraction from a surface with discrete Gaussian heights: a numerical check

```python
"""Antiphase kinematic diffraction from a surface with integer heights n.
Weights: P_n proportional to exp(-(n-h)^2/(2 w^2)), h and w in layers.
Result under test: I = |sum P_n (-1)^n|^2 approaches
4 exp(-pi^2 w^2) cos^2(pi h) when w is large, uniformly in h.
q = exp(-2 pi^2 w^2) measures the corrections. Intensities are relative
to a flat surface. The example uses rough values typical of BaTiO3 growth.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.stats import binom

mp.mp.dps = 60
PI = mp.pi


def height_range(h, w):
    reach = int(np.ceil(18 * float(w))) + 2
    centre = int(mp.floor(h))
    return range(centre - reach, centre + reach + 1)


def sampled_weights(h, w):
    h, w = mp.mpf(h), mp.mpf(w)
    ns = list(height_range(h, w))
    raw = [mp.exp(-(n - h)**2 / (2 * w**2)) for n in ns]
    total = mp.fsum(raw)
    return ns, [r / total for r in raw]


def amplitude(h, w):
    ns, p = sampled_weights(h, w)
    return mp.fsum(x * (-1)**(n % 2) for n, x in zip(ns, p))


def intensity(h, w):
    return amplitude(h, w)**2


def limit_intensity(h, w):
    return 4 * mp.exp(-PI**2 * mp.mpf(w)**2) * mp.cos(PI * mp.mpf(h))**2


def small_q(w):
    return mp.exp(-2 * PI**2 * mp.mpf(w)**2)


def moments(h, w):
    ns, p = sampled_weights(h, w)
    mean = mp.fsum(n * x for n, x in zip(ns, p))
    var = mp.fsum((n - mean)**2 * x for n, x in zip(ns, p))
    return mean, var


def phase_intensity(h, w, phase):
    ns, p = sampled_weights(h, w)
    return abs(mp.fsum(x * mp.expj(phase * n) for n, x in zip(ns, p)))**2


def rounded_intensity(h, w):
    h, w = mp.mpf(h), mp.mpf(w)
    half = mp.mpf(1) / 2
    total = mp.mpf(0)
    for n in height_range(h, w):
        p = mp.ncdf((n + half - h) / w) - mp.ncdf((n - half - h) / w)
        total += p * (-1)**(n % 2)
    return total**2


# Poisson summation: direct lattice sums against the sums over harmonics
for w in (0.3, 0.6, 1.0):
    for h in (0.0, 0.21, 0.8):
        W, H = mp.mpf(w), mp.mpf(h)
        raw = [(n, mp.exp(-(n - H)**2 / (2 * W**2)))
               for n in height_range(H, W)]
        scale = W * mp.sqrt(2 * PI)
        for shift in (mp.mpf(0), mp.mpf(1) / 2):
            direct = mp.fsum(x * ((-1)**(n % 2) if shift else 1)
                             for n, x in raw)
            dual = scale * mp.fsum(
                mp.exp(-2 * PI**2 * W**2 * (k + shift)**2)
                * mp.expj(2 * PI * (k + shift) * H) for k in range(-15, 15))
            assert abs(direct - dual) < mp.mpf(10)**-45

# Uniform approach to the limit, including heights close to the zeros
for w in (0.4, 0.5, 0.6, 0.8, 1.0, 1.5):
    q = small_q(w)
    for h in (0.0, 0.13, 0.25, 0.4, 0.499, 0.77):
        ratio = intensity(h, w) / limit_intensity(h, w)
        first = 1 - 4 * q * mp.cos(2 * PI * mp.mpf(h))
        assert abs(ratio - first) < 20 * q**2
    assert abs(amplitude(0.5, w)) < mp.mpf(10)**-45

# True mean and variance, and the law expressed through them
for h in (0.2, 0.6):
    w = mp.mpf(1)
    q = small_q(w)
    mean, var = moments(h, w)
    c, s = mp.cos(2 * PI * mp.mpf(h)), mp.sin(2 * PI * mp.mpf(h))
    assert abs((mean - mp.mpf(h)) / q + 4 * PI * w**2 * s) < 1e-5
    assert abs((var - w**2) / q + 8 * PI**2 * w**4 * c) < 1e-4
    ratio = intensity(h, w) / limit_intensity(mean, mp.sqrt(var))
    coefficient = -(4 * c + 16 * PI**2 * w**2 * mp.sin(PI * mp.mpf(h))**2
                    + 8 * PI**4 * w**4 * c)
    assert abs((ratio - 1) / q / coefficient - 1) < 1e-4

# Rounding a continuous Gaussian height changes the prefactor when w is
# the width before rounding
for w in (0.5, 0.6, 1.0):
    for h in (0.0, 0.2, 0.45):
        ratio = rounded_intensity(h, w) / (limit_intensity(h, w) * 4 / PI**2)
        assert abs(ratio - 1) < 3 * small_q(w)**2

# Poisson heights have a large variance but do not obey the Gaussian law
theta = 4
poisson_amp = mp.fsum(mp.exp(-theta) * mp.mpf(theta)**n / mp.factorial(n)
                      * (-1)**n for n in range(150))
poisson_int = poisson_amp**2
assert abs(poisson_int / mp.exp(-4 * theta) - 1) < mp.mpf(10)**-35
poisson_excess = poisson_int / limit_intensity(theta, mp.sqrt(theta))
assert poisson_excess > 1000

# Example: rough inputs
energy_keV, layer_nm, width = 20.0, 0.40, 0.6
phase_order = 5
misset_deg, vibration_nm, half_fraction = 0.02, 0.015, 0.05
terrace_nm, coherent_nm = 40.0, 400.0
energy = energy_keV * 1e3 * sc.e
rest = sc.m_e * sc.c**2
momentum = np.sqrt(2 * sc.m_e * energy * (1 + energy / (2 * rest)))
assert np.isclose(np.hypot(momentum * sc.c, rest), energy + rest, rtol=1e-12)
wavelength_nm = sc.h / momentum * 1e9
k = 2 * np.pi / wavelength_nm
theta_in = np.arcsin(phase_order * np.pi / (2 * k * layer_nm))
k_in = k * np.array([np.cos(theta_in), -np.sin(theta_in)])
k_out = k * np.array([np.cos(theta_in), np.sin(theta_in)])
step_phase = (k_out - k_in) @ np.array([7.3, layer_nm])
assert abs(np.exp(1j * step_phase) + 1) < 1e-10
q_example = float(small_q(width))
peak, trough = float(intensity(10, width)), float(intensity(10.5, width))

# Angular misset: two unequal waves
delta = 2 * k * layer_nm * np.sin(theta_in + np.radians(misset_deg)) \
    - phase_order * np.pi
linear_delta = 2 * k * layer_nm * np.cos(theta_in) * np.radians(misset_deg)
assert abs(delta / linear_delta - 1) < 1e-3
for w in (width, 0.9):
    envelope = np.exp(-w**2 * (np.pi**2 + delta**2))
    cosh = np.cosh(2 * np.pi * w**2 * delta)
    for h in (10.0, 10.2, 10.5):
        direct = float(phase_intensity(h, w, phase_order * PI + delta))
        two_wave = envelope * (2 * cosh + 2 * np.cos(2 * np.pi * h))
        allowed = 5 * float(small_q(w)) * envelope * (2 * cosh + 2)
        assert abs(direct - two_wave) < allowed
miss_peak = float(phase_intensity(10, width, phase_order * PI + delta))
miss_trough = float(phase_intensity(10.5, width, phase_order * PI + delta))
contrast = (miss_peak - miss_trough) / (miss_peak + miss_trough)
sech = 1 / np.cosh(2 * np.pi * width**2 * delta)
assert abs(contrast - sech) < 5 * q_example

# Finite number of independent terraces, by enumeration of odd terraces
n_terraces = int(round((coherent_nm / terrace_nm)**2))
odd = np.arange(n_terraces + 1)
finite = []
for h in (10, 10.5):
    a = float(amplitude(h, width))
    value = np.sum(binom.pmf(odd, n_terraces, (1 - a) / 2)
                   * (1 - 2 * odd / n_terraces)**2)
    assert abs(value - (a**2 + (1 - a**2) / n_terraces)) < 1e-11
    finite.append(value)


def continuous_intensity(phase_rms):
    value = quad(lambda x: np.cos(phase_rms * x) * np.exp(-x*x/2)
                 / np.sqrt(2*np.pi), -12, 12, epsabs=1e-12)[0]
    return value**2


# Gaussian averages for thermal motion and for unlayered heights
momentum_transfer = 2 * k * np.sin(theta_in)
thermal = continuous_intensity(momentum_transfer * vibration_nm)
unlayered = continuous_intensity(np.pi * width)
assert abs(thermal - np.exp(-(momentum_transfer*vibration_nm)**2)) < 1e-9
assert abs(unlayered - np.exp(-(np.pi * width)**2)) < 1e-9

# Surface patches shifted by half a cell, with equal reflectivity
ns, ps = sampled_weights(10, width)
mixed = sum(float(p) * ((1-half_fraction)*np.exp(1j*step_phase*n)
            + half_fraction*np.exp(1j*step_phase*(n+0.5)))
            for n, p in zip(ns, ps))
half_factor = abs(mixed)**2 / peak
assert abs(half_factor - ((1-half_fraction)**2 + half_fraction**2)) < 1e-9

# Straight rays on alternating high and low terraces of equal length
x = (np.arange(200000) + 0.5) * terrace_nm / 200000
blocked = (x*np.tan(theta_in) < layer_nm) | (
    (terrace_nm-x)*np.tan(theta_in) < layer_nm)
shadow_fraction = np.mean(blocked) / 2
shadow_nm = layer_nm / np.tan(theta_in)
assert 2 * shadow_nm < terrace_nm
assert abs(shadow_fraction - shadow_nm / terrace_nm) < 1e-4

print("Approach to the limit (w in layers; ratio = direct/limit)")
for w in (0.3, 0.4, 0.5, 0.6, 0.8, 1.0):
    r0 = float(intensity(0, w) / limit_intensity(0, w))
    r1 = float(intensity(0.45, w) / limit_intensity(0.45, w))
    print(f"w={w:.1f} q={float(small_q(w)):.3e} I(h=0)="
          f"{float(intensity(0, w)):.4e} ratio(h=0)={r0:.6f} "
          f"ratio(h=0.45)={r1:.6f}")
print("BaTiO3-like example, rough inputs")
print(f"electron energy = {energy_keV:.1f} keV")
print(f"layer height = {layer_nm:.2f} nm")
print(f"Gaussian width = {width:.2f} layer = {width*layer_nm:.3f} nm")
print(f"phase per layer = {step_phase/np.pi:.3f} pi rad")
print(f"electron wavelength = {wavelength_nm:.6f} nm")
print(f"incidence angle = {np.degrees(theta_in):.4f} degree")
print(f"momentum transfer = {momentum_transfer:.3f} 1/nm")
print("One oscillation (h in layers; relative intensity)")
for h in (10, 10.25, 10.5, 10.75, 11):
    print(f"h={h:.2f} direct={float(intensity(h, width)):.6f} "
          f"limit={float(limit_intensity(h, width)):.6f}")
mean, var = moments(10.25, width)
print(f"true mean at h=10.25: {float(mean):.6f} layers")
print(f"true rms width at h=10: {float(mp.sqrt(moments(10,width)[1])):.6f}"
      " layer")
moment_ratio = intensity(10, width) / limit_intensity(
    10, mp.sqrt(moments(10, width)[1]))
print(f"direct/limit using true rms at h=10: {float(moment_ratio):.5f}")
print(f"rounded-height peak = {float(rounded_intensity(10,width)):.6f}")
print(f"unlayered Gaussian at phase pi = {unlayered:.6f}")
for name, factor in (("4", 4), ("16/pi^2", 16/np.pi**2), ("1", 1)):
    inferred = np.sqrt(np.log(factor / peak)) / np.pi
    print(f"width inferred with prefactor {name}: {inferred:.4f} layer")
print(f"Poisson mean = {theta} layers; intensity = "
      f"{float(poisson_int):.4e}")
print(f"Poisson/Gaussian-law intensity = {float(poisson_excess):.4e}")
print("Neglected effects, each taken alone")
print(f"angular misset = {misset_deg:.3f} degree; phase error = "
      f"{delta:.4f} rad")
print(f"misset peak = {miss_peak:.6f}; minimum = {miss_trough:.6f}")
print(f"misset contrast: direct = {contrast:.5f}; sech = {sech:.5f}")
print(f"coherent side = {coherent_nm:.0f} nm; terrace = "
      f"{terrace_nm:.0f} nm; count = {n_terraces}")
print(f"finite-count peak = {finite[0]:.6f}; minimum = {finite[1]:.6f}")
print(f"rms vibration = {vibration_nm:.3f} nm; intensity factor (vacuum Q) = "
      f"{thermal:.4f}")
print(f"half-cell fraction = {half_fraction:.2f}; intensity factor = "
      f"{half_factor:.4f}")
print(f"shadow length per step = {shadow_nm:.3f} nm")
print(f"shadowed fraction, alternating terraces = {shadow_fraction:.4f}")
print(f"example peak amplitude, no shadowing = {np.sqrt(peak):.4f}")
print("OK")
```

Running it gives:

```
Approach to the limit (w in layers; ratio = direct/limit)
w=0.3 q=1.692e-01 I(h=0)=9.6955e-01 ratio(h=0)=0.589219 ratio(h=0.45)=1.821511
w=0.4 q=4.250e-02 I(h=0)=7.0300e-01 ratio(h=0)=0.852519 ratio(h=0.45)=1.171240
w=0.5 q=7.192e-03 I(h=0)=3.2970e-01 ratio(h=0)=0.971942 ratio(h=0.45)=1.027623
w=0.6 q=8.201e-04 I(h=0)=1.1417e-01 ratio(h=0)=0.996729 ratio(h=0.45)=1.003123
w=0.8 q=3.262e-06 I(h=0)=7.2246e-03 ratio(h=0)=0.999987 ratio(h=0.45)=1.000012
w=1.0 q=2.675e-09 I(h=0)=2.0689e-04 ratio(h=0)=1.000000 ratio(h=0.45)=1.000000
BaTiO3-like example, rough inputs
electron energy = 20.0 keV
layer height = 0.40 nm
Gaussian width = 0.60 layer = 0.240 nm
phase per layer = 5.000 pi rad
electron wavelength = 0.008589 nm
incidence angle = 1.5380 degree
momentum transfer = 39.270 1/nm
One oscillation (h in layers; relative intensity)
h=10.00 direct=0.114173 limit=0.114548
h=10.25 direct=0.057274 limit=0.057274
h=10.50 direct=0.000000 limit=0.000000
h=10.75 direct=0.057274 limit=0.057274
h=11.00 direct=0.114173 limit=0.114548
true mean at h=10.25: 10.246290 layers
true rms width at h=10: 0.592977 layer
direct/limit using true rms at h=10: 0.91763
rounded-height peak = 0.046424
unlayered Gaussian at phase pi = 0.028637
width inferred with prefactor 4: 0.6003 layer
width inferred with prefactor 16/pi^2: 0.5185 layer
width inferred with prefactor 1: 0.4689 layer
Poisson mean = 4 layers; intensity = 1.1254e-07
Poisson/Gaussian-law intensity = 3.9309e+09
Neglected effects, each taken alone
angular misset = 0.020 degree; phase error = 0.2042 rad
misset peak = 0.118579; minimum = 0.006148
misset contrast: direct = 0.90142; sech = 0.90204
coherent side = 400 nm; terrace = 40 nm; count = 100
finite-count peak = 0.123031; minimum = 0.010000
rms vibration = 0.015 nm; intensity factor (vacuum Q) = 0.7068
half-cell fraction = 0.05; intensity factor = 0.9050
shadow length per step = 14.898 nm
shadowed fraction, alternating terraces = 0.3725
example peak amplitude, no shadowing = 0.3379
OK
```
